# Path-Length Skewness for Equal-Mass Ions with m=1/2 Nuclear Scattering: a program that tests the result

```python
"""
Path-length skewness for equal masses and m=1/2 nuclear scattering.

Result under test: for dsigma = C E^(-1/2) T^(-3/2) dT, 0 < T < E,
the total path R of an ion of energy E has skewness 2 sqrt(5)/11.
N = atomic density, T = energy transfer, t = T/E,
x = N C R/E = reduced path, A_n = mean of x^n,
Phi(q) = integral of t^(-3/2) [1-(1-t)^q] over 0 < t < 1.
The silicon example uses nm and eV. Fit constants of the
Thomas-Fermi scattering function are model inputs.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import beta
from numpy.polynomial import chebyshev as cheb


def phi_formula(q, m=0.5):
    return (-1.0 + q * beta(1.0 - m, q)) / m


def phi_quadrature(q, m=0.5):
    # t = y^4 removes the integrable singularity at t = 0
    def integrand(y):
        if y == 0.0:
            return 0.0
        loss = -np.expm1(q * np.log1p(-y**4)) if y < 1.0 else 1.0
        return 4.0 * y**(-1.0 - 4.0 * m) * loss
    return quad(integrand, 0.0, 1.0, epsabs=1e-11, epsrel=1e-10)[0]


def summary(moments):
    first, second, third = moments
    variance = second - first**2
    central3 = third - 3 * first * second + 2 * first**3
    return first, variance, central3, central3 / variance**1.5


def power_law_moments(m):
    values, previous = [], 1.0
    for n in (1, 2, 3):
        previous = n * previous / phi_formula(2 * m * n, m)
        values.append(previous)
    return values


def spectral_moments(scatter, k_electronic, eps0, size=16):
    """Solve the moment equations in reduced energy without scaling.

    Unknown moments are s^2 times a polynomial in s=(eps/eps0)^(1/3).
    Returned lengths are in units of 1/(N pi a^2).
    """
    s = (1 - np.cos(np.pi * (np.arange(size) + 0.5) / size)) / 2
    eps = eps0 * s**3
    node, weight = np.polynomial.legendre.leggauss(120)
    w = (node + 1) / 2
    v = w**2 * (3 - 2 * w)
    dv = 6 * w * (1 - w) * weight / 2

    def basis(z):
        return cheb.chebvander(2 * z - 1, size - 1) * z[..., None]**2

    after = s[:, None] * ((1 - v) * (1 + v))**(1 / 3)
    kernel = scatter(eps[:, None] * v) * dv / (eps[:, None] * v**2)
    change = basis(s)[:, None, :] - basis(after)
    operator = np.einsum("iq,iqk->ik", kernel, change)
    tcheb = cheb.chebvander(2 * s - 1, size - 1)
    dcheb = 2 * cheb.chebvander(2 * s - 1, size - 2) @ cheb.chebder(np.eye(size))
    slope = 2 * s[:, None] * tcheb + s[:, None]**2 * dcheb
    slope *= (s / (3 * eps))[:, None]
    operator += k_electronic * np.sqrt(eps)[:, None] * slope
    previous, values = np.ones(size), []
    for n in (1, 2, 3):
        coefficients = np.linalg.solve(operator, n * previous)
        previous = basis(s) @ coefficients
        values.append(coefficients.sum())
    return np.array(values)


# Exact integrals from their definition
t = sp.symbols("t", positive=True)
exact_phi, exact_a, last = [], [], sp.Integer(1)
for n in (1, 2, 3):
    expanded = sp.expand(sp.expand(1 - (1 - t)**n) * t**sp.Rational(-3, 2))
    value = sp.integrate(expanded, (t, 0, 1))
    last = sp.simplify(n * last / value)
    exact_phi.append(value)
    exact_a.append(last)
    assert abs(phi_quadrature(n) - phi_formula(n)) < 1e-7
    assert abs(float(value) - phi_formula(n)) < 1e-10
exact_var = sp.simplify(exact_a[1] - exact_a[0]**2)
exact_mu3 = sp.simplify(exact_a[2] - 3 * exact_a[0] * exact_a[1]
                        + 2 * exact_a[0]**3)
exact_skew = sp.simplify(exact_mu3 / exact_var**sp.Rational(3, 2))
assert sp.simplify(exact_skew - 2 * sp.sqrt(5) / 11) == 0
skew = float(exact_skew)
phi_depth = phi_quadrature(1.5)
assert abs(phi_depth - (1.5 * np.pi - 2)) < 1e-7
halving_rate = quad(lambda z: z**-1.5, 0.5, 1)[0]
assert abs(halving_rate - 2 * (np.sqrt(2) - 1)) < 1e-10

# Monte Carlo: losses t > cut are sampled; softer losses act continuously
rng = np.random.default_rng(2718)
ions, cut = 200000, 0.004
root = cut**-0.5
rate = 2 * (root - 1)
soft_loss, soft_turn = 2 * np.sqrt(cut), np.sqrt(cut)
energy, cosine, soft_cosine = np.ones(ions), np.ones(ions), np.ones(ions)
path, depth = np.zeros(ions), np.zeros(ions)
for _ in range(190):
    step = rng.exponential(1 / rate, ions)
    both = soft_loss + soft_turn
    path -= energy * np.expm1(-soft_loss * step) / soft_loss
    depth -= energy * cosine * soft_cosine * np.expm1(-both * step) / both
    energy *= np.exp(-soft_loss * step)
    soft_cosine *= np.exp(-soft_turn * step)
    loss = (1 + rng.random(ions) * (root - 1))**-2
    azimuth = np.cos(2 * np.pi * rng.random(ions))
    sine = np.sqrt(np.maximum(0, 1 - cosine**2))
    cosine = cosine * np.sqrt(1 - loss) + sine * np.sqrt(loss) * azimuth
    cosine = np.clip(cosine, -1, 1)
    energy *= 1 - loss


def sample_skew(sample):
    shifted = sample - sample.mean()
    return np.mean(shifted**3) / np.mean(shifted**2)**1.5


mc_mean, mc_var, mc_skew = path.mean(), path.var(), sample_skew(path)
batches = path.reshape(40, -1)
skew_error = np.std([sample_skew(b) for b in batches], ddof=1) / np.sqrt(40)
var_error = np.std(batches.var(axis=1), ddof=1) / np.sqrt(40)
mean_error = path.std() / np.sqrt(ions)
depth_error = depth.std() / np.sqrt(ions)
# five standard errors, plus a small allowance for the soft-loss cutoff
assert abs(mc_mean - float(exact_a[0])) < 5 * mean_error + 2e-4
assert abs(mc_var - float(exact_var)) < 5 * var_error + 1e-4
assert abs(mc_skew - skew) < 5 * skew_error + 1e-3
assert skew_error < 0.015
assert abs(depth.mean() - 1 / phi_depth) < 5 * depth_error + 2e-4

# Silicon ion in amorphous silicon
charge, mass_u = 14, 28.09
energy_ev, density = 10000.0, 50.0
lambda_half, cutoff_ev = 0.327, 15.0
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
bohr = const.physical_constants["Bohr radius"][0] * 1e9
screen = 0.8853 * bohr / np.sqrt(2 * charge**(2 / 3))
eps0 = energy_ev * screen / (2 * charge**2 * coulomb)
c_value = np.pi * lambda_half * screen * charge**2 * coulomb
length = energy_ev / (density * c_value)
unit = 1 / (density * np.pi * screen**2)
k_el = (0.0793 * charge**(1 / 6) * charge * (2 * mass_u)**1.5
        / ((2 * charge**(2 / 3))**0.75 * mass_u**2))


def half_power(x):
    return lambda_half * np.ones_like(x)


def third_power(x):
    return 1.309 * x**(1 / 3)


def thomas_fermi(x):
    return third_power(x) * (1 + (2 * 1.309 * x**(4 / 3))**(2 / 3))**-1.5


pure = summary(spectral_moments(half_power, 0, eps0))
assert abs(pure[3] - skew) < 1e-4
assert abs(pure[0] * unit / (length * float(exact_a[0])) - 1) < 1e-5
third = summary(power_law_moments(1 / 3))
assert abs(summary(spectral_moments(third_power, 0, eps0))[3] - third[3]) < 1e-3

cases = [("m=1/2 + electronic", half_power, k_el),
         ("Thomas-Fermi nuclear", thomas_fermi, 0.0),
         ("Thomas-Fermi + electronic", thomas_fermi, k_el)]
results = []
for label, function, k_value in cases:
    coarse = summary(spectral_moments(function, k_value, eps0, 14))
    fine = summary(spectral_moments(function, k_value, eps0, 20))
    assert abs(coarse[3] - fine[3]) < 0.005
    assert abs(coarse[0] / fine[0] - 1) < 0.001
    results.append((label, fine))
tf_stopping = quad(thomas_fermi, 0, eps0)[0] / eps0

for n in range(3):
    print(f"Phi({n+1}) = {exact_phi[n]}; A_{n+1} = {exact_a[n]} (dimensionless)")
print(f"reduced variance = {exact_var}; third central moment = {exact_mu3}")
print(f"exact skewness = {exact_skew} = {skew:.5f} (dimensionless)")
print(f"relative standard deviation = {np.sqrt(float(exact_var))/0.5:.4f}")
print(f"halving-rate coefficient = {halving_rate:.4f} (dimensionless)")
print(f"Phi(3/2) = {phi_depth:.5f}; mean depth/path = {2/phi_depth:.4f}")
print(f"Monte Carlo ions = {ions}; soft-loss cutoff t = {cut}")
print(f"Monte Carlo mean = {mc_mean:.5f} +/- {mean_error:.5f}")
print(f"Monte Carlo variance = {mc_var:.5f} +/- {var_error:.5f}")
print(f"Monte Carlo skewness = {mc_skew:.4f} +/- {skew_error:.4f}")
print(f"Monte Carlo mean depth = {depth.mean():.5f} +/- {depth_error:.5f}")
print(f"spectral m=1/2 skewness = {pure[3]:.5f}")
print(f"closed m=1/3 skewness = {third[3]:.4f}")
print(f"Si energy = {energy_ev:.0f} eV; density = {density:.0f} nm^-3")
print(f"Si atomic number = {charge}; mass = {mass_u:.2f} u")
print(f"e^2/(4 pi epsilon_0) = {coulomb:.5f} eV nm")
print(f"screening length = {screen:.5f} nm; reduced energy = {eps0:.4f}")
print(f"m=1/2 fit constant = {lambda_half}; C = {c_value:.4f} eV nm^2")
print(f"N C = {density*c_value:.2f} eV/nm; E/(N C) = {length:.3f} nm")
print(f"nuclear stopping 2 N C = {2*density*c_value:.2f} eV/nm")
print(f"mean path = {length/2:.2f} nm")
print(f"path standard deviation = {length*np.sqrt(float(exact_var)):.2f} nm")
print(f"path third central moment = {length**3*float(exact_mu3):.1f} nm^3")
print(f"mean depth = {length/phi_depth:.2f} nm")
print(f"electronic coefficient k = {k_el:.4f} (dimensionless)")
print(f"initial electronic/nuclear stopping = "
      f"{k_el*np.sqrt(eps0)/lambda_half:.4f}")
print(f"initial Thomas-Fermi/m=1/2 stopping = {tf_stopping/lambda_half:.4f}")
for label, values in results:
    print(f"{label}: mean = {values[0]*unit:.2f} nm, "
          f"std = {np.sqrt(values[1])*unit:.2f} nm, skew = {values[3]:.4f}")
print(f"constant-stopping underestimate of path below {cutoff_ev:.0f} eV = "
      f"{cutoff_ev/(2*density*c_value):.4f} nm")
print("all tests passed")
```

Output:

```
Phi(1) = 2; A_1 = 1/2 (dimensionless)
Phi(2) = 10/3; A_2 = 3/10 (dimensionless)
Phi(3) = 22/5; A_3 = 9/44 (dimensionless)
reduced variance = 1/20; third central moment = 1/220
exact skewness = 2*sqrt(5)/11 = 0.40656 (dimensionless)
relative standard deviation = 0.4472
halving-rate coefficient = 0.8284 (dimensionless)
Phi(3/2) = 2.71239; mean depth/path = 0.7374
Monte Carlo ions = 200000; soft-loss cutoff t = 0.004
Monte Carlo mean = 0.50022 +/- 0.00050
Monte Carlo variance = 0.04992 +/- 0.00013
Monte Carlo skewness = 0.4051 +/- 0.0052
Monte Carlo mean depth = 0.36877 +/- 0.00042
spectral m=1/2 skewness = 0.40656
closed m=1/3 skewness = 0.5586
Si energy = 10000 eV; density = 50 nm^-3
Si atomic number = 14; mass = 28.09 u
e^2/(4 pi epsilon_0) = 1.43996 eV nm
screening length = 0.01374 nm; reduced energy = 0.2435
m=1/2 fit constant = 0.327; C = 3.9851 eV nm^2
N C = 199.26 eV/nm; E/(N C) = 50.187 nm
nuclear stopping 2 N C = 398.51 eV/nm
mean path = 25.09 nm
path standard deviation = 11.22 nm
path third central moment = 574.6 nm^3
mean depth = 18.50 nm
electronic coefficient k = 0.1462 (dimensionless)
initial electronic/nuclear stopping = 0.2206
initial Thomas-Fermi/m=1/2 stopping = 1.2581
m=1/2 + electronic: mean = 21.67 nm, std = 8.72 nm, skew = 0.1645
Thomas-Fermi nuclear: mean = 23.03 nm, std = 10.09 nm, skew = 0.4889
Thomas-Fermi + electronic: mean = 20.48 nm, std = 8.26 nm, skew = 0.2989
constant-stopping underestimate of path below 15 eV = 0.0376 nm
all tests passed
```
